Paralinear oxidation: an oxide that grows and evaporates at once

Keep a sheet of paper over the text below each "Predict" line, and write down your answer before you move on.

Premises and conventions. A flat metal surface is bare at time t = 0 and is held at constant temperature in an oxidising gas. A dense oxide layer of thickness x covers it from then on. All volume change goes into thickness, so the area stays fixed. The oxide evaporates from its outer surface at a constant rate. The logarithm ln is the natural one.


PROBLEM 1. The rate law

Oxygen crosses the layer by diffusion with diffusivity D. Its concentration differs by a fixed amount ΔC between the two faces, and the profile is steady at each moment. Each oxygen atom that reaches the metal adds a volume Ω of oxide. Evaporation removes an oxide volume kl per unit area and unit time. Find dx/dt.

Predict: which of the two processes depends on x?

Solution. The steady diffusion flux is DΔC/x, so growth adds thickness at the rate ΩDΔC/x. Define kp = ΩDΔC, which has the dimension length²/time. Evaporation acts at the outer surface and removes thickness at the speed kl, whatever x is. Therefore

dx/dt = kp/x − kl.

In this convention growth without evaporation obeys x² = 2 kp t, with the factor 2 written out.


PROBLEM 2. Where the thickness settles

Find the thickness at which growth and loss balance, and decide whether the layer moves towards it.

Predict: if kl doubles, what happens to the balanced thickness?

Solution. Setting dx/dt = 0 gives the limiting thickness

xL = kp/kl.

Doubling kl halves it. For x < xL the growth term exceeds kl and the layer thickens. For x > xL the layer thins. Both cases drive x towards xL, so the balance is stable.

The two constants also form one time,

τ = xL/kl = kp/kl².

This is the time evaporation needs to remove a thickness xL when nothing replaces it.


PROBLEM 3. Thickness against time

Integrate the rate law from x = 0 at t = 0.

Predict: does the layer reach xL at t = τ, at some later time, or at no finite time?

Solution. Write u = x/xL and θ = t/τ. The rate law becomes du/dθ = 1/u − 1 = (1 − u)/u. Separate the variables:

θ = ∫₀ᵘ s/(1 − s) ds.

Since s/(1 − s) = −1 + 1/(1 − s), the integral is −u − ln(1 − u). In the original variables,

t = (xL/kl) [ −x/xL − ln(1 − x/xL) ].

As x approaches xL the logarithm makes t grow without bound, so the layer reaches xL at no finite time. What τ sets is the scale of the approach. Solving −u − ln(1 − u) = θ numerically gives x = 84.1 % of xL at t = τ, and 98.1 % at t = 3τ.


PROBLEM 4. The two ends of the curve

Find the leading behaviour for t much smaller than τ and for t much larger than τ.

Predict: at early times, which constant drops out?

Solution. For small u, expand the logarithm:

−u − ln(1 − u) = u²/2 + u³/3 + …

The first term gives t ≈ x²/(2kp), or x² ≈ 2 kp t. The constant kl has dropped out, and the start is parabolic. All the later terms are positive, so at a given time the layer is thinner than the parabolic law says.

For late times, rearrange the solution without approximation:

1 − u = exp(−θ − u).

As u tends to 1 the right side tends to exp(−1 − θ). Hence

x ≈ xL [1 − exp(−1 − t/τ)].

The remaining gap shrinks by a factor e in each further interval τ.


PROBLEM 5. What happens to the metal

Let Z be the Pilling–Bedworth ratio: the volume of oxide formed divided by the volume of metal consumed. Let y be the thickness of metal consumed. Find y, and its rate at late times.

Predict: once x has all but stopped changing, has the metal stopped receding?

Solution. Metal is consumed by growth, so growth alone enters, and not the net rate dx/dt:

dy/dt = (1/Z) kp/x.

As x tends to xL, the growth term kp/x tends to kl. The metal keeps receding, at the constant rate

dy/dt → kl/Z.

A constant oxide thickness therefore does not mean that the metal is protected.

For the whole history, replace kp/x by dx/dt + kl and integrate:

y = (x + kl t)/Z.

This is a volume balance: the oxide formed is the oxide still present plus the oxide evaporated. At late times y tends to the line (xL + kl t)/Z. It has slope kl/Z and lies xL/Z above a line of the same slope through the origin, because of the faster start.


PROBLEM 6. Turning the question round

A metal film of thickness h is to be consumed. Find the oxide thickness and the time at that moment.

Predict: will you need a numerical root, as in Problem 3?

Solution. Insert kl t = −x − xL ln(1 − x/xL) into the volume balance. The terms in x cancel:

y = −(xL/Z) ln(1 − x/xL).

This inverts directly. At y = h,

xe = xL [1 − exp(−Zh/xL)],
te = (Zh − xe)/kl.

No numerical root is needed, because the consumed metal is given instead of the time.


PROBLEM 7. A molybdenum film under MoO₃ at 650 °C

A molybdenum film 2000 nm thick lies on a substrate that is taken to be inert. It is heated to 650 °C in oxygen. The model takes the oxide to be a single layer of MoO₃ that obeys the premises above. Its parameters are assumed: kp = 1000 nm²/s, kl = 0.5 nm/s and Z = 3.3. The results belong to this model film.

(a) Find xL, τ and the late recession rate.
(b) When is the metal used up?
(c) When is the oxide gone as well?

Predict: someone divides h by the late recession rate kl/Z. Is the result too long or too short for (b)?

Solution.

(a) The limiting thickness is xL = kp/kl = 2000 nm, and the time scale is τ = kp/kl² = 4000 s. The late recession rate is kl/Z = 0.152 nm/s.

(b) The exponent is Zh/xL = 3.30. The oxide thickness when the metal runs out is then

xe = xL [1 − exp(−Zh/xL)] = 1930 nm,

which is 96.3 % of xL. The time is

te = (Zh − xe)/kl = 9350 s.

Dividing h by kl/Z gives 1.32 × 10⁴ s, which is too long. That estimate leaves out the fast start, when the oxide was thin. By the moment te the recession rate kp/(Z xe) is only 3.83 % above its late value.

Leaving out evaporation errs in the same direction. The parabolic law would need an oxide of thickness Zh, and so a time (Zh)²/(2kp) = 2.18 × 10⁴ s. Evaporation keeps the layer thinner, and a thinner layer passes oxygen faster.

(c) Predict once more: does the answer depend on kp?

With no metal left, growth stops and dx/dt = −kl. Removing the remaining oxide takes xe/kl = 3850 s. The total is

te + xe/kl = Zh/kl = 1.32 × 10⁴ s.

The constant kp has cancelled. A total oxide thickness Zh had to leave at the constant speed kl, however quickly it was formed. So the estimate that was too long for the end of the metal is the correct time for the end of the oxide.